# How a dopant-vacancy pair migrates in diamond silicon

**Q:** I have a substitutional dopant in silicon with a vacancy beside it, and the barrier for the two to change places is low. Why should the pair not run through the crystal by repeating that exchange?

**A:** Follow the positions. Let the dopant be at site $A$ and the vacancy at the neighbouring site $B$. After one exchange the dopant is at $B$ and the vacancy at $A$. The next exchange can only use the vacancy where it now is, at $A$, so it takes the dopant back to $A$. The dopant has two sites, however many exchanges occur.

The time dependence shows this too. Let $w_x$ be the exchange rate and $p(t)$ the probability that the dopant is at $B$, with $p(0)=0$. Then

$$\frac{dp}{dt}=w_x(1-p)-w_xp=w_x-2w_xp ,\qquad p(t)=\tfrac12\left(1-e^{-2w_xt}\right).$$

The squared displacement is $d^2$ at $B$ and zero at $A$, where $d$ is the bond length, so

$$\langle R^2\rangle=\frac{d^2}{2}\left(1-e^{-2w_xt}\right).$$

Diffusion needs $\langle R^2\rangle$ to grow as $6Dt$. Here it saturates at $d^2/2$. With $d=0.2352$ nm, the root-mean-square displacement never exceeds $d/\sqrt2=0.166$ nm. A larger $w_x$ only brings the plateau sooner.

**Q:** But the vacancy can also exchange with silicon atoms. Suppose it steps aside and comes back. Is that not enough?

**A:** It depends on how far it steps, and the bond vectors decide that. I assume that the vacancy moves only by changing places with one of its four nearest neighbours. Put the dopant at the origin and call its four bond vectors $\mathbf u_1,\dots,\mathbf u_4$. They satisfy

$$\sum_i\mathbf u_i=0,\qquad \mathbf u_i\cdot\mathbf u_i=d^2,\qquad \mathbf u_i\cdot\mathbf u_j=-\tfrac13d^2\quad(i\ne j).$$

Sites on the dopant's sublattice have bonds $+\mathbf u_i$; sites on the other sublattice have bonds $-\mathbf u_i$. Below, different letters mean different bonds.

A vacancy at the first neighbour $\mathbf u_i$ can hop by $-\mathbf u_k$. The choice $k=i$ is the exchange with the dopant. The other three lead to second neighbours $\mathbf u_i-\mathbf u_k$, at squared distance $d^2+d^2+\tfrac23d^2=\tfrac83d^2$.

From $\mathbf u_i-\mathbf u_k$ there are four hops, $+\mathbf u_l$:

- $l=k$ returns to $\mathbf u_i$.
- $l=i$ gives $2\mathbf u_i-\mathbf u_k$, at squared distance $(4+1+\tfrac43)d^2=\tfrac{19}3d^2$. This is a fifth neighbour.
- The two remaining choices, $l=j$, give $\mathbf u_i+\mathbf u_j-\mathbf u_k$, at squared distance $\left[3+2\left(-\tfrac13+\tfrac13+\tfrac13\right)\right]d^2=\tfrac{11}3d^2$. These are third neighbours.

So each second neighbour is bonded to just one first neighbour. A vacancy that leaves side $\mathbf u_i$ and goes no farther than the second shell must come back to side $\mathbf u_i$. The next exchange then reverses the last one, and the same holds after it. The dopant is still confined to $A$ and $B$. These two positions are equivalent, so the long-time plateau remains $d^2/2$.

**Q:** What changes at the third neighbour?

**A:** It joins two sides. From $\mathbf u_i+\mathbf u_j-\mathbf u_k$, the hop $-\mathbf u_j$ leads to $\mathbf u_i-\mathbf u_k$, on the branch of side $i$. The hop $-\mathbf u_i$ leads to $\mathbf u_j-\mathbf u_k$, on the branch of side $j$. The vacancy can therefore go

$$\mathbf u_i\to\mathbf u_i-\mathbf u_k\to\mathbf u_i+\mathbf u_j-\mathbf u_k\to\mathbf u_j-\mathbf u_k\to\mathbf u_j .$$

Together with the dopant these five sites form a six-membered ring, and the third neighbour is the site opposite the dopant. Four hops bring the vacancy to another side. A fifth move, the exchange, takes the dopant to a site outside the original two.

This can be continued without limit. Let the dopant jump by $\mathbf u_1$, then, after a ring passage, by $-\mathbf u_2$, then again by $\mathbf u_1$, and so on. No jump reverses the one before it, and every two jumps add $\mathbf u_1-\mathbf u_2$ to the displacement. Enumerating the joint configurations on the lattice, with the vacancy allowed in shells 1 to 3, gives 2 accessible dopant sites within 4 moves, 5 within 5 moves, 17 within 10 and 83 within 20.

**Q:** Must the vacancy really visit a third neighbour? A fifth neighbour is farther away, so it ought to serve as well.

**A:** The strict requirement is separation to *at least* third-neighbour distance. To change branch, the vacancy must leave the second shell outwards, and the outward bonds lead only to third neighbours, at 0.450 nm, or fifth neighbours, at 0.592 nm.

Distance alone does not suffice, however. A fifth neighbour $2\mathbf u_i-\mathbf u_k$ has one bond back to the second shell, to the site the vacancy came from. With shells 1, 2 and 5 open but shell 3 closed, the dopant still has only two sites. What matters is a closed ring of bonds that includes the dopant, so that the vacancy can leave by one side and return by another.

Routes that avoid every third neighbour do exist, through more distant sites. The shortest takes 10 hops instead of 4, and any such route must reach at least 0.706 nm from the dopant. The third-neighbour route is thus the shortest way round, though not the only one.

**Q:** In an experiment I see a diffusivity, not a path. How does the need to go round enter it?

**A:** Through the correlation between successive dopant jumps. Let $P$ be the probability that, after one exchange, the next comes from a different side. After a jump $\mathbf e$ the vacancy is at $-\mathbf e$ from the dopant. With probability $1-P$ the next jump is $-\mathbf e$. With probability $P/3$ each it is one of the other three bonds. All four bonds sum to zero, so those three sum to $+\mathbf e$. The mean next jump is

$$-(1-P)\mathbf e+\frac P3\mathbf e=c\,\mathbf e,\qquad c=-1+\frac{4P}{3}.$$

Every exchange leaves the same kind of adjacent pair, so the argument repeats, and the mean of the $m$-th later jump is $c^m\mathbf e$. For a large number $N$ of jumps with $0<P<1$,

$$\frac{\langle R^2\rangle}{Nd^2}\to f=1+2\sum_{m=1}^{\infty}c^m=\frac{1+c}{1-c}=\frac{4P/3}{2-4P/3}=\frac{2P}{3-2P}.$$

As $P\to0$, $f\to0$, in agreement with the confined pair. If all four sides were equally likely, $P=\tfrac34$ and $f=1$, an uncorrelated walk.

Exchange is possible only while the two are adjacent. If $\pi_1$ is the fraction of time spent so, then $N=\pi_1w_xt$ on average, and

$$D=\frac{\langle R^2\rangle}{6t}=\frac{d^2}{6}\,\pi_1w_xf .$$

**Q:** Can $P$ be found from the individual hop rates?

**A:** Yes, for a bound pair, by which I mean here that the vacancy stays within shells 1, 2 and 3. Hops to any other shell are forbidden, so dissociation is left out. Let $w_{mn}$ be the rate of one particular hop from shell $m$ to shell $n$.

Consider the mean bond vector pointing to the side from which the next exchange will come. For a vacancy at $\mathbf u_i$, the threefold symmetry about that bond makes this mean parallel to $\mathbf u_i$. Call it $\lambda\mathbf u_i$. The same side has probability $1-P$, and the other three bond vectors sum to $-\mathbf u_i$, so

$$\lambda=(1-P)-\frac P3=1-\frac{4P}{3}=-c .$$

Let $\mathbf g_{ik}$ be the same mean for a vacancy at $\mathbf u_i-\mathbf u_k$. At a third neighbour the two permitted hops have equal rates, so the mean there is $\tfrac12(\mathbf g_{ik}+\mathbf g_{jk})$. Averaging over the next move gives, for the first and second shells,

$$(w_x+3w_{12})\lambda\mathbf u_i=w_x\mathbf u_i+w_{12}\sum_{k\ne i}\mathbf g_{ik},$$

$$(w_{21}+2w_{23})\mathbf g_{ik}=w_{21}\lambda\mathbf u_i+\frac{w_{23}}2\sum_{j\ne i,k}(\mathbf g_{ik}+\mathbf g_{jk}).$$

The last sum has two terms. Define $\mathbf S_k=\sum_{i\ne k}\mathbf g_{ik}$, so that $\sum_{j\ne i,k}\mathbf g_{jk}=\mathbf S_k-\mathbf g_{ik}$. The second equation becomes

$$w_{21}(\mathbf g_{ik}-\lambda\mathbf u_i)+\frac{w_{23}}2(3\mathbf g_{ik}-\mathbf S_k)=0 .$$

Sum this over the three values $i\ne k$. The second bracket gives $3\mathbf S_k-3\mathbf S_k=0$, hence $\mathbf S_k=\lambda\sum_{i\ne k}\mathbf u_i=-\lambda\mathbf u_k$. Putting this back,

$$\mathbf g_{ik}=\lambda\,\frac{2w_{21}\mathbf u_i-w_{23}\mathbf u_k}{2w_{21}+3w_{23}} .$$

Now sum over the three $k\ne i$, using $\sum_{k\ne i}\mathbf u_k=-\mathbf u_i$:

$$\sum_{k\ne i}\mathbf g_{ik}=\lambda\,\frac{6w_{21}+w_{23}}{2w_{21}+3w_{23}}\,\mathbf u_i .$$

In the first-shell equation we need

$$3\lambda-\lambda\frac{6w_{21}+w_{23}}{2w_{21}+3w_{23}}=\frac{8w_{23}\lambda}{2w_{21}+3w_{23}} .$$

That equation therefore reduces to

$$w_x(1-\lambda)=K\lambda,\qquad K=\frac{8w_{12}w_{23}}{2w_{21}+3w_{23}} .$$

So $\lambda=w_x/(w_x+K)$, and

$$P=\frac34(1-\lambda)=\frac{3K}{4(w_x+K)},\qquad f=\frac{1-\lambda}{1+\lambda}=\frac{K}{2w_x+K}.$$

$K$ is the rate at which the vacancy forgets its side, per unit of time spent adjacent to the dopant. Time spent in the outer shells is not counted, which is why $w_{32}$ does not appear. If third-neighbour sites are closed, $w_{23}=0$, then $K=P=f=0$.

**Q:** Then what happens to $D$ if I make the exchange faster and faster?

**A:** It reaches a ceiling. From the expression for $f$,

$$\frac1{w_xf}=\frac{2w_x+K}{w_xK}=\frac1{w_x}+\frac2K,\qquad \frac2K=\frac{2w_{21}+3w_{23}}{4w_{12}w_{23}}=\frac{w_{21}}{2w_{12}w_{23}}+\frac3{4w_{12}} .$$

Therefore

$$D=\frac{d^2\pi_1}{6}\left[\frac1{w_x}+\frac3{4w_{12}}+\frac{w_{21}}{2w_{12}w_{23}}\right]^{-1}.$$

The terms add like resistances in series: exchange, the step between shells 1 and 2, and the step between shells 2 and 3.

The fraction $\pi_1$ follows from detailed balance. The occupation of one second-shell site relative to one first-shell site is $w_{12}/w_{21}$, and that of a third-shell site relative to a second-shell site is $w_{23}/w_{32}$. The shells have 4, 12 and 12 sites, so

$$\pi_1=\left[1+3\frac{w_{12}}{w_{21}}+3\frac{w_{12}w_{23}}{w_{21}w_{32}}\right]^{-1}.$$

There are two opposite limits. For $w_x\gg K$, $D\to d^2\pi_1K/12$, which no longer contains the exchange rate. For $w_x\ll K$, $f\to1$ and $D\to d^2\pi_1w_x/6$: the vacancy changes sides many times between exchanges, and exchange is the bottleneck. The excursion is necessary in both limits but controls the rate only in the first.

As a test, the full master equation for dopant and vacancy was solved for twelve random sets of rates. At small wave vector $q$ its slowest decay rate is $Dq^2$. The $D$ so obtained differed from the formula by at most $3.5\times10^{-8}$ of the formula's value.

**Q:** I would rather think in barriers. Which one should I look at?

**A:** Measure all energies from the adjacent pair. Let $E_2$ and $E_3$ be the pair energies with the vacancy in shells 2 and 3, and $T_x$, $T_{12}$, $T_{23}$ the saddle energies. With one attempt frequency $\nu$ for all hops and $\beta=1/k_BT$,

$$w_x=\nu e^{-\beta T_x},\quad w_{12}=\nu e^{-\beta T_{12}},\quad w_{21}=\nu e^{-\beta(T_{12}-E_2)},\quad w_{23}=\nu e^{-\beta(T_{23}-E_2)} .$$

In $w_{21}/(w_{12}w_{23})$ the exponent is $\beta(-T_{12}+E_2+T_{12}+T_{23}-E_2)=\beta T_{23}$. Thus

$$D=\frac{d^2\pi_1\nu}{6}\left[e^{\beta T_x}+\tfrac34e^{\beta T_{12}}+\tfrac12e^{\beta T_{23}}\right]^{-1}.$$

The highest saddle, measured from the adjacent pair, dominates the bracket at low temperature. It is also the low-temperature activation energy if the adjacent pair is the lowest state. If $E_2$ or $E_3$ is negative, $\pi_1$ falls on cooling and the saddle must be measured from that lower state instead. The barrier of an individual hop can mislead, because the outer hop starts from a second-neighbour state, which is itself rarely occupied when $E_2$ is well above $k_BT$.

**Q:** Please show me that with numbers.

**A:** I take the silicon lattice parameter, 0.5431 nm, and round model energies that describe no particular dopant: $E_2=0.4$, $E_3=0.7$, $T_x=0.8$, $T_{12}=0.9$ and $T_{23}=1.2$ eV. The attempt frequency is $10^{13}$ s$^{-1}$ and the temperature 1200 K, so $k_BT=0.1034$ eV.

The exchange and the outward hop from shell 2 to shell 3 both have a barrier of 0.8 eV, hence the same rate, $w_x=w_{23}=4.37\times10^9$ s$^{-1}$. The other rates needed are $w_{12}=1.66\times10^9$ and $w_{21}=7.95\times10^{10}$ s$^{-1}$. Then

$$K=\frac{8(1.66\times10^9)(4.37\times10^9)}{2(7.95\times10^{10})+3(4.37\times10^9)}\ \mathrm{s^{-1}}=3.37\times10^8\ \mathrm{s^{-1}},$$

$$P=\frac{3(0.337)}{4(4.37+0.337)}=0.054,\qquad f=\frac{0.337}{2(4.37)+0.337}=0.037 .$$

On average there are $1/P=18.6$ exchanges for each one that comes from a new side. With $\pi_1=0.938$, treating the exchanges as an uncorrelated walk would give $3.78\times10^{-7}$ cm$^2$/s. The correlation factor reduces this to

$$D=0.03717\times3.775\times10^{-7}\ \mathrm{cm^2/s}=1.40\times10^{-8}\ \mathrm{cm^2/s}.$$

The shares of the total resistance are 4% for exchange, 7% for the saddle between shells 1 and 2, and 89% for the saddle between shells 2 and 3. Lowering the exchange saddle by 0.2 eV multiplies $D$ by only 1.03. Lowering the outer saddle by the same amount multiplies it by 4.18. Both factors were obtained from the master equation.

**Q:** Would an Arrhenius plot then give me the 1.2 eV saddle?

**A:** Nearly, at this temperature. Write $B$ for the bracket in the last formula for $D$. Its logarithmic derivative $d\ln B/d\beta$ is the mean saddle energy $\overline T$, weighted by the resistance shares. Also $\pi_1=1/Z$ with $Z=1+3e^{-\beta E_2}+3e^{-\beta E_3}$, and $d\ln Z/d\beta=-\langle E\rangle$, where $\langle E\rangle$ is the mean pair energy. For $\nu$ independent of temperature,

$$E_a=-\frac{d\ln D}{d\beta}=\frac{d\ln B}{d\beta}+\frac{d\ln Z}{d\beta}=\overline T-\langle E\rangle .$$

Here this is $1.163-0.026=1.137$ eV, and the numerical slope of the master-equation result agrees. On cooling, the highest saddle takes all the weight and $\langle E\rangle\to0$, so $E_a\to1.2$ eV. This is the activation energy of an existing pair's migration. A measured dopant diffusivity also depends on how many dopants have a vacancy beside them, and that number has its own temperature dependence.

**Q:** When should I distrust this picture?

**A:** First, when the pair dissociates easily. A third-neighbour site has two bonds towards the second shell and two leading farther out. If all four hops had equal rates, the vacancy would go outwards half the time. The second shell also has an outward bond, to a fifth neighbour. My model forbids these hops, and it says nothing about how far a pair travels before breaking up. Its $D$ applies when the outward hops from the third shell are rare compared with $w_{32}$ and the hop to a fifth neighbour is rare compared with $w_{23}$, not merely with $w_{21}$. With the model energies, a fifth-neighbour hop as fast as $w_{23}$ is only 5.5% of $w_{21}$, yet it takes the pair out of the three shells before it has diffused one bond length. If they are not rare, even the pairs that happen to stay bound need not diffuse at this $D$. With the model energies above, and outward hops from the third shell as fast as the inward ones, pairs that stay within the three shells diffuse only about half as fast, because the excursions that change the side are also the ones on which pairs are lost. In that case a pair leaves the three shells after about 4 ns, having diffused only about half a bond length. The inward barrier from the third shell is 0.5 eV in the model, higher than the migration barriers of roughly 0.2 to 0.45 eV reported for an isolated vacancy in silicon. Outward barriers of 0.45 and 0.33 eV would reduce the diffusivity of the surviving pairs to 0.37 and 0.15 of the model value. For many successive steps, the dopant's attraction must still favour return when the vacancy is at third-neighbour distance.

Second, when other moves are available. A direct vacancy jump between second-neighbour sites, or a concerted motion of several atoms, could change the side without the ring excursion. A dopant may also travel with a self-interstitial, which is a different mechanism. And a confined dopant can be moved on if its vacancy leaves and another arrives from a different side, but that is transport by successive vacancies, not migration of one pair.

As long as the vacancy stays within the second shell, the confinement follows from the connections of the lattice and the nearest-neighbour hop rule alone, whatever the rates of the permitted hops. The value of $D$ does depend on the barriers, and the numerical output lists it with the intermediate quantities for the model energies used here.

## Values computed for the example and the checks

```
silicon lattice parameter a = 0.5431 nm
shell 1: 4 sites at 0.2352 nm
shell 2: 12 sites at 0.3840 nm
shell 3: 12 sites at 0.4503 nm
shell 5: 12 sites at 0.5918 nm
dopant sites reachable, vacancy in shells 1: 2
dopant sites reachable, vacancy in shells 1,2: 2
dopant sites reachable, vacancy in shells 1,2,5: 2
dopant sites reachable, shells 1,2,3, 4 moves: 2
dopant sites reachable, shells 1,2,3, 5 moves: 5
dopant sites reachable, shells 1,2,3, 10 moves: 17
dopant sites reachable, shells 1,2,3, 20 moves: 83
fewest moves to bring dopant to a third site: 5
fewest vacancy hops to another side: 4
same, avoiding all third neighbours: 10
least outer distance on such a route: 0.7055 nm
largest relative error of D formula, 12 rate sets: 3.5e-08
model energies E2, E3 = 0.4, 0.7 eV
model saddles Tx, T12, T23 = 0.8, 0.9, 1.2 eV
attempt frequency = 1e+13 1/s, temperature = 1200 K
thermal energy kT = 0.10341 eV
rate wx = 4.3666e+09 1/s
rate w12 = 1.6602e+09 1/s
rate w21 = 7.9450e+10 1/s
rate w23 = 4.3666e+09 1/s
rate w32 = 7.9450e+10 1/s
ring passage rate K = 3.3719e+08 1/s
first-neighbour probability p1 = 0.9380
probability P of next exchange from another side = 0.05376
mean number of exchanges per change of side 1/P = 18.60
mean cosine between successive jumps = -0.92832
correlation factor f = 0.03717
uncorrelated estimate of D = 3.7753e-07 cm^2/s
pair diffusivity D, master equation = 1.4034e-08 cm^2/s
pair diffusivity D, formula = 1.4034e-08 cm^2/s
resistance share, exchange = 0.0372
resistance share, shell 1-2 saddle = 0.0733
resistance share, shell 2-3 saddle = 0.8895
mean saddle energy = 1.1631 eV
mean pair energy = 0.0258 eV
apparent activation energy, numerical slope = 1.1373 eV
D ratio, exchange saddle lowered 0.2 eV = 1.0328
D ratio, shell 2-3 saddle lowered 0.2 eV = 4.1826
confined rms displacement plateau = 0.1663 nm
```
